# X2C decoupling-matrix responses for NMR shielding with London orbitals: verification in Python

```python
"""X2C shielding tensor as a mixed second derivative, London orbitals + magnetic balance.
Tested: grid integrals vs analytic ones; X, R, h responses vs finite differences of
finite-field matrices; sigma vs finite differences of SCF energies, vs the 4-component
sum over states, vs the Lamb limit and the hydrogenic Dirac closed form; origin
independence; which X responses cancel for non-interacting electrons.
Internally mu = alpha^2 m is the perturbation parameter, so s = sigma/alpha^2."""
import numpy as np
from types import SimpleNamespace as NS
from scipy.linalg import eigh, solve
from scipy.special import gamma as Gam
from scipy import constants as sc
from pyscf import gto

PC = sc.physical_constants
C0 = 1/sc.fine_structure
EV = PC['Hartree energy in eV'][0]
ANG = PC['Bohr radius'][0]*1e10
I2 = np.eye(2)
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
EPS = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    EPS[i, j, k], EPS[i, k, j] = 1, -1
dag = lambda a: a.conj().T
herm = lambda a: a + dag(a)
rel = lambda a, b: np.abs(a - b).max()/np.abs(b).max()
G0 = lambda D: 0*D

def sphere(centre, x0, x1, step, nth, nph):
    x = np.arange(x0, x1, step)
    r = np.log1p(np.exp(x))
    wr = step*r*r/(1 + np.exp(-x))
    ct, wt = np.polynomial.legendre.leggauss(nth)
    ph = 2*np.pi*(np.arange(nph) + 0.5)/nph
    st = np.sqrt(1 - ct*ct)
    n = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(),
                  np.repeat(ct, nph)]).T
    pts = np.asarray(centre) + (r[:, None, None]*n).reshape(-1, 3)
    return pts, np.outer(wr, np.repeat(wt, nph)*2*np.pi/nph).ravel()

def alias_estimate(step):
    # trapezoid rule in ln r: leading aliasing error of the kinetic integral of a d Gaussian
    y = 1j*np.pi/step
    return 2*abs(10*Gam(2.5 + y) - 4*Gam(3.5 + y) + Gam(4.5 + y))/Gam(4.5)

def pauli(M):  # sum_kl sigma_k sigma_l M_kl
    out = np.kron(I2, M[0, 0] + M[1, 1] + M[2, 2]).astype(complex)
    for j in range(3):
        out += 1j*np.kron(SIG[j], np.einsum('kl,klmn->mn', EPS[j], M))
    return out

class System:
    """One-electron matrices by quadrature; the magnetic nucleus is atom 0."""
    def __init__(s, mol, pts, wts):
        loc, keep, cen = mol.ao_loc_nr(), [], []
        for b in range(mol.nbas):  # d shells: only yz, z2, xz are needed for m_j = 1/2
            idx = list(range(loc[b], loc[b + 1]))
            idx = idx[1:4] if mol.bas_angular(b) == 2 else idx
            keep += idx
            cen += [mol.bas_coord(b)]*len(idx)
        s.mol, s.keep, s.R, s.r, s.w = mol, np.array(keep), np.array(cen), pts, wts
        ao = np.array(mol.eval_gto('GTOval_sph_deriv1', pts))[:, :, s.keep]
        s.chi, s.p = ao[0], -1j*ao[1:4]
        s.V = -sum(mol.atom_charge(a)/np.linalg.norm(pts - mol.atom_coord(a), axis=1)
                   for a in range(mol.natm))
        d = pts - mol.atom_coord(0)
        rk = np.linalg.norm(d, axis=1)
        s.F, s.q = (d/rk[:, None]**3).T[:, :, None], np.exp(-0.3*rk*rk)
    def scal(s, a, b, f=1.0):
        return np.kron(I2, (dag(a)*(s.w*f)) @ b)
    def pair(s, a, b, f=1.0):
        ng, n = s.chi.shape
        A, B = (t.transpose(1, 0, 2).reshape(ng, 3*n) for t in (a, b))
        return ((dag(A)*(s.w*f)) @ B).reshape(3, n, 3, n).transpose(0, 2, 1, 3)
    def kmat(s, G):
        return [0.5*pauli(np.einsum('kj,jlmn->klmn', EPS[:, v, :], G)) for v in range(3)]
    def finite(s, B, O):  # definition road: finite field, explicit gauge origin
        a = 0.5*np.cross(B, s.R - O)
        ph = np.exp(-1j*(s.r @ a.T))
        om = ph*s.chi
        AB = 0.5*np.cross(B, s.r - O)
        u = np.array([ph*s.p[k] + (AB[:, k, None] - a[None, :, k])*om for k in range(3)])
        return NS(S=s.scal(om, om), V=s.scal(om, om, s.V), Q=s.scal(om, om, s.q),
                  T=0.5*pauli(s.pair(u, u)), W=pauli(s.pair(u, u, s.V)),
                  K=s.kmat(s.pair(s.F*om, u)))
    def deriv(s, u, shift=np.zeros(3), common=None):  # analytic d/dB_u at B = 0
        e, r = np.eye(3)[u], s.r + shift
        R = s.R + shift if common is None else 0*s.R + common
        a, ar = 0.5*np.cross(e, R), 0.5*np.cross(e, r)
        phi = -1j*(r @ a.T)
        omB = phi*s.chi
        uB = np.array([phi*s.p[k] + (ar[:, k, None] - a[None, :, k])*s.chi for k in range(3)])
        return NS(S=herm(s.scal(s.chi, omB)), V=herm(s.scal(s.chi, omB, s.V)),
                  Q=herm(s.scal(s.chi, omB, s.q)), T=0.5*herm(pauli(s.pair(s.p, uB))),
                  W=herm(pauli(s.pair(s.p, uB, s.V))),
                  K=s.kmat(s.pair(s.F*omB, s.p) + s.pair(s.F*s.chi, uB)))
    def integral_error(s, m):
        n, ix, err = len(s.keep), np.ix_(s.keep, s.keep), 0.0
        for mat, name in ((m.S, 'ovlp'), (m.T, 'kin'), (m.V, 'nuc'), (m.W, 'pnucp')):
            ref = s.mol.intor('int1e_' + name)[ix]
            dg = np.sqrt(np.abs(np.diag(ref)))
            err = max(err, np.abs((mat[:n, :n].real - ref)/np.outer(dg, dg)).max())
        return err

def x2c(m, c, mu=0.0, v=0):
    S, V, P, Z, N = m.S, m.V, m.T + mu*m.K[v], m.W/(4*c*c) - m.T, m.T/(2*c*c)
    n = len(S)
    e, C = eigh(np.block([[V, P], [dag(P), Z]]), np.block([[S, 0*S], [0*S, N]]))
    X = solve(C[:n, n:].T, C[n:, n:].T).T
    St = S + dag(X) @ N @ X
    lam, U = eigh(St, S)
    R = (U*lam**-0.5) @ dag(U) @ S
    L = V + herm(P @ X) + dag(X) @ Z @ X
    return NS(S=S, V=V, P=P, Z=Z, N=N, e=e, C=C, X=X, St=St, lam=lam, U=U, R=R, L=L,
              h=dag(R) @ L @ R, K=m.K, c=c, n=n)

def respond(x, d, v, kB=1, km=1, kBm=1, kR=1):
    S, P, Z, N, X, R, L, n, c = x.S, x.P, x.Z, x.N, x.X, x.R, x.L, x.n, x.c
    SB, VB, PB, ZB, NB = d.S, d.V, d.T, d.W/(4*c*c) - d.T, d.T/(2*c*c)
    Pm, PBm = x.K[v], d.K[v]
    CL, CLn, CSn = x.C[:n, n:], x.C[:n, :n], x.C[n:, :n]
    Y, den = CSn - X @ CLn, x.e[:n, None] - x.e[None, n:]
    def solve_x(a, b, cc):
        Upi = (-dag(CSn) @ a - dag(CLn) @ b + dag(CSn) @ N @ cc) @ CL/den
        return Y @ Upi @ dag(CL) @ x.St
    Lam = solve(S, x.V + P @ X)
    bB, bm = VB + PB @ X - SB @ Lam, Pm @ X
    XB = solve_x(dag(PB) + ZB @ X - NB @ X @ Lam, bB, 0*X)
    Xm = solve_x(dag(Pm), bm, 0*X)
    LaB, Lam_m = solve(S, bB + P @ XB), solve(S, bm + P @ Xm)
    XBm = solve_x(dag(PBm) + ZB @ Xm - NB @ (Xm @ Lam + X @ Lam_m),
                  PBm @ X + Pm @ XB + PB @ Xm - SB @ Lam_m, Xm @ LaB + XB @ Lam_m)
    XB, Xm, XBm = kB*XB, km*Xm, kBm*XBm
    Xd = dag(X)
    Sm = herm(Xd @ N @ Xm)
    StB = SB + Xd @ NB @ X + herm(Xd @ N @ XB)
    SBm = herm(Xd @ N @ XBm + Xd @ NB @ Xm + dag(XB) @ N @ Xm)
    Ui, Sti, r, R2 = dag(x.U) @ S, (x.U/x.lam) @ dag(x.U), x.lam**-0.5, R @ R
    solve_r = lambda t: kR*(x.U @ (Ui @ t @ x.U/(r[:, None] + r[None, :])) @ Ui)
    R2B, R2m = Sti @ (SB - StB @ R2), -Sti @ Sm @ R2
    RB, Rm = solve_r(R2B), solve_r(R2m)
    RBm = solve_r(-RB @ Rm - Rm @ RB - Sti @ (SBm @ R2 + StB @ R2m + Sm @ R2B))
    Lm = herm(Pm @ X + P @ Xm + Xd @ Z @ Xm)
    LB = VB + Xd @ ZB @ X + herm(PB @ X + P @ XB + Xd @ Z @ XB)
    LBm = herm(PBm @ X + Pm @ XB + PB @ Xm + P @ XBm + dag(XB) @ Z @ Xm
               + Xd @ ZB @ Xm + Xd @ Z @ XBm)
    Rd = dag(R)
    return NS(XB=XB, Xm=Xm, XBm=XBm, RB=RB, Rm=Rm, RBm=RBm, Y=Y,
              hB=Rd @ LB @ R + herm(Rd @ L @ RB), hm=Rd @ Lm @ R + herm(Rd @ L @ Rm),
              hBm=Rd @ LBm @ R + herm(Rd @ Lm @ RB + dag(RB) @ L @ Rm
                                      + Rd @ LB @ Rm + Rd @ L @ RBm))

def scf(h, S, G, nocc, D=None):
    D = 0*h if D is None else D
    for it in range(2000):
        e, C = eigh(h + G(D), S)
        Dn = C[:, :nocc] @ dag(C[:, :nocc])
        done, D = np.abs(Dn - D).max() < 1e-10, Dn
        if done:
            return NS(E=np.trace(D @ (h + 0.5*G(D))).real, e=e, C=C, D=D, occ=np.arange(nocc))
    raise RuntimeError('SCF not converged')

def shield(e, C, occ, SB, FB0, hm, hBm, G):
    vir = np.setdiff1d(np.arange(len(e)), occ)
    Co, Cv, eo, ev = C[:, occ], C[:, vir], e[occ], e[vir]
    D = Co @ dag(Co)
    DB = base = -D @ SB @ D
    fixed = dag(Cv) @ FB0 @ Co - (dag(Cv) @ SB @ Co)*eo
    for it in range(2000):
        U = (fixed + dag(Cv) @ G(DB) @ Co)/(eo - ev[:, None])
        Dn = base + herm(Cv @ U @ dag(Co))
        done, DB = np.abs(Dn - DB).max() <= 1e-11*max(np.abs(Dn).max(), 1e-6), Dn
        if done:
            return np.array([np.trace(D @ hBm).real, np.trace(DB @ hm).real])
    raise RuntimeError('CP equations not converged')

def sigma(x, d, v, st, G=G0, GBD=0, **k):
    r = respond(x, d, v, **k)
    return shield(st.e, st.C, st.occ, d.S, r.hB + GBD, r.hm, r.hBm, G)

def sigma4(x, d, v, nocc):  # four-component sum over all states, no X and no R
    c, z = x.c, 0*x.S
    off = lambda A: np.block([[z, A], [dag(A), z]])
    DB = np.block([[d.V, d.T], [d.T, d.W/(4*c*c) - d.T]])
    MB = np.block([[d.S, z], [z, d.T/(2*c*c)]])
    return shield(x.e, x.C, x.n + np.arange(nocc), MB, DB, off(x.K[v]), off(d.K[v]), G0).sum()

def fd1(f, h):
    g = lambda s: (f(s) - f(-s))/(2*s*h)
    return (4*g(1) - g(2))/3
def fd2(f, h, k):
    g = lambda s: (f(s, s) - f(s, -s) - f(-s, s) + f(-s, -s))/(4*s*s*h*k)
    return (4*g(1) - g(2))/3
even = lambda l, a, b, n: [[l, [a*b**i, 1.0]] for i in range(n)]
DROPS = [('X^Bm', dict(kBm=0)), ('X^m,X^Bm', dict(km=0, kBm=0)), ('X^B,X^Bm', dict(kB=0, kBm=0)),
         ('all X', dict(kB=0, km=0, kBm=0)), ('all X,R', dict(kB=0, km=0, kBm=0, kR=0))]
print(f"c = {C0:.6f} au, alpha^2 = {1e6/C0**2:.5f} ppm, hartree = {EV:.6f} eV, bohr = {ANG:.6f} A")

# ---------- B-H model: London-orbital terms ----------
RBH, g, cT = 1.23/ANG, 0.3, 20.0
mol = gto.M(atom=[['B', (0, 0, 0)], ['H', (0, 0, RBH)]], unit='Bohr', charge=2, verbose=0,
            basis={'B': even(0, .25, 3.5, 6) + even(1, .4, 3.5, 3),
                   'H': even(0, .3, 4., 2) + even(1, .8, 1., 1)})
pts, wts = [], []
for a in range(2):
    p, w = sphere(mol.atom_coord(a), -11, 9, 0.3, 22, 6)
    mu = (np.linalg.norm(p - mol.atom_coord(a), axis=1)
          - np.linalg.norm(p - mol.atom_coord(1 - a), axis=1))/RBH
    for _ in range(3):
        mu = 1.5*mu - 0.5*mu**3
    pts.append(p); wts.append(w*0.5*(1 - mu))
bh = System(mol, np.vstack(pts), np.hstack(wts))
O = np.array([3., -2., 5.])
m0, dx, dz = bh.finite(np.zeros(3), O), bh.deriv(0), bh.deriv(2)
err = bh.integral_error(m0)
dR = bh.R[:, None, :] - bh.R[None, :, :]
SBref = 0.5j*np.einsum('mnk,kmn->mn', np.cross([1., 0, 0], dR), mol.intor('int1e_r'))
errS = np.abs(dx.S[:20, :20] - SBref).max()
assert err < 5e-5 and errS < 1e-6   # two-centre quadrature, radial step 0.3
print(f"BH model: R = 1.23 A = {RBH:.5f} bohr, 4 electrons, 20 AOs, g = {g} hartree, c = {cT}")
print(f"grid vs analytic: S,T,V,W {err:.1e}; S^B {errS:.1e}")
x0 = x2c(m0, cT)
hB, km = 1.5e-3, 2e-3
fin = {s: bh.finite(np.array([s*hB, 0, 0]), O) for s in (1, -1, 2, -2)}
for v in (0, 1):
    r = respond(x0, dx, v)
    xs = {(i, j): x2c(fin[i], cT, j*km, v) for i in fin for j in fin if abs(i) == abs(j)}
    xb = {i: x2c(fin[i], cT) for i in fin}
    xm = {j: x2c(m0, cT, j*km, v) for j in fin}
    for q in 'XRh':
        es = (rel(getattr(r, q + 'B'), fd1(lambda i: getattr(xb[i], q), hB)),
              rel(getattr(r, q + 'm'), fd1(lambda j: getattr(xm[j], q), km)),
              rel(getattr(r, q + 'Bm'), fd2(lambda i, j: getattr(xs[i, j], q), hB, km)))
        assert max(es) < 1e-5
        print(f"u=x v={'xy'[v]} {q}: rel. error vs FD  B {es[0]:.0e}  m {es[1]:.0e}  Bm {es[2]:.0e}")
A = solve(x0.N, x0.Z) - x0.X @ solve(x0.S, x0.P)
assert rel(A @ r.Y, r.Y*x0.e[:x0.n]) < 1e-8
bare = scf(x0.h, x0.S, G0, 4)
assert rel(bare.e, x0.e[x0.n:]) < 1e-10
sb, s4 = sigma(x0, dx, 0, bare).sum(), sigma4(x0, dx, 0, 4)
assert abs(sb - s4) < 1e-7*max(abs(s4), 1)
for name, k in DROPS[:3]:
    assert abs(sigma(x0, dx, 0, bare, **k).sum() - s4) < 1e-7*max(abs(s4), 1)
print(f"bare sigma_xx/alpha^2: X2C {sb:.7f}  4c {s4:.7f} au")
mkG = lambda Q: (lambda D: g*(Q*np.trace(Q @ D) - Q @ D @ Q))
GB = lambda d, D: g*(d.Q*np.trace(m0.Q @ D) + m0.Q*np.trace(d.Q @ D) - herm(d.Q @ D @ m0.Q))
G = mkG(m0.Q)
st = scf(x0.h, x0.S, G, 4)
sig = lambda d, v, **k: sigma(x0, d, v, st, G, GB(d, st.D), **k)
sxx, szz, sxy = sig(dx, 0), sig(dz, 2), sig(dx, 1).sum()
ke = 1e-4
sfd = fd2(lambda i, j: scf(x2c(fin[i], cT, j*ke, 0).h, fin[i].S, mkG(fin[i].Q), 4, st.D).E, hB, ke)
scale = max(abs(sxx.sum()), 1)
assert abs(sxx.sum() - sfd) < 2e-5*scale and abs(sxy) < 1e-7*scale
print(f"SCF E = {st.E:.6f} hartree, gap = {st.e[4]-st.e[3]:.5f} hartree = {(st.e[4]-st.e[3])*EV:.3f} eV")
print(f"SCF sigma_xx/alpha^2 = {sxx[0]:.6f} + {sxx[1]:.6f} = {sxx.sum():.6f}, FD {sfd:.6f} au")
print(f"SCF sigma_zz/alpha^2 = {szz[0]:.6f} + {szz[1]:.6f} = {szz.sum():.6f} au")
for name, k in DROPS[:4]:
    print(f"SCF sigma_xx/alpha^2 change on dropping {name}: {sig(dx, 0, **k).sum()-sxx.sum():.2e} au")
sT = sig(bh.deriv(0, shift=O), 0)
cg0, cg1 = sig(bh.deriv(0, common=0*O), 0).sum(), sig(bh.deriv(0, common=O), 0).sum()
assert abs(sT.sum() - sxx.sum()) < 1e-7*scale and abs(cg1 - cg0) > 1e-4*scale
print(f"translated by (3,-2,5) bohr, London: {sT[0]:.6f} + {sT[1]:.6f} = {sT.sum():.6f} au")
print(f"common gauge origin at B: {cg0:.5f}; at (3,-2,5) bohr: {cg1:.5f} au")

# ---------- Ge30+ ----------
Zn, ppm, STEP = 32, 1e6/C0**2, 0.17
gam = np.sqrt(1 - (Zn/C0)**2)
zero = np.zeros(3)
ion = lambda bas, xmin, step: System(gto.M(atom='Ge 0 0 0', charge=30, basis={'Ge': bas}, verbose=0),
                                     *sphere(zero, xmin, 2.6, step, 4, 8))
big = ion(even(0, 4., 2.5, 25) + even(2, 10., 3., 14), -23, STEP)
xg, dg = x2c(big.finite(zero, zero), C0), big.deriv(2)
sg = scf(xg.h, xg.S, G0, 2)
sbig, s4 = sigma(xg, dg, 2, sg), sigma4(xg, dg, 2, 2)
exact = -2*(4*Zn/9)*(1/3 - 1/(6*(1 + gam)) + 2/gam - 3/(2*gam - 1))
e1s = C0**2*(gam - 1)
assert abs(sg.e[0]/e1s - 1) < 2e-5 and abs(sbig.sum()/s4 - 1) < 1e-5
assert abs(sbig.sum()/exact - 1) < 5e-4   # Gaussians approach the singular core slowly
print(f"Ge30+: Z = {Zn}, Z alpha = {Zn/C0:.6f}, gamma = {gam:.6f}, a0/Z = {ANG/Zn:.6f} A")
print("large basis: s 4*2.5^k k<25, d 10*3^k k<14; small: s 8*3^k k<13, d 20*4^k k<6 (bohr^-2)")
print(f"eps(1s) large {sg.e[0]:.4f}, Dirac {e1s:.4f} hartree = {e1s*EV:.1f} eV")
print(f"bare large: {sbig[0]*ppm:.3f} + {sbig[1]*ppm:.3f} = {sbig.sum()*ppm:.3f} ppm")
print(f"bare 4c SOS {s4*ppm:.3f}, closed form {exact*ppm:.3f}, Lamb {2*Zn/3*ppm:.3f} ppm")
small = even(0, 8., 3., 13) + even(2, 20., 4., 6)
coarse = ion(small, -19, 0.22)
print(f"radial step 0.22: grid error {coarse.integral_error(coarse.finite(zero, zero)):.1e},"
      f" aliasing estimate {alias_estimate(0.22):.1e}")
ge = ion(small, -19, STEP)
mg, dg = ge.finite(zero, zero), ge.deriv(2)
err = ge.integral_error(mg)
print(f"radial step {STEP}: grid error {err:.1e}, aliasing estimate {alias_estimate(STEP):.1e}")
assert err < 1e-6
xn = x2c(mg, 1e4)
sn = scf(xn.h, xn.S, G0, 2)
snr, lamb = sigma(xn, dg, 2, sn).sum(), -np.trace(sn.D @ mg.V).real/(3*Zn)
print(f"small, c=1e4: sigma/alpha^2 {snr:.5f}, <sum 1/r>/3 {lamb:.5f} au")
assert abs(snr/lamb - 1) < 1e-4   # remainder is O((Z/c)^2) = 3e-5
n = len(ge.keep)
eri = ge.mol.intor('int2e')[np.ix_(*[ge.keep]*4)]
Jm, Km = eri.reshape(n*n, n*n), eri.transpose(0, 3, 1, 2).reshape(n*n, n*n)
def GHF(D):
    t = (D[:n, :n] + D[n:, n:]).T.ravel()
    J = (Jm @ t.real + 1j*(Jm @ t.imag)).reshape(n, n)
    b = D.reshape(2, n, 2, n).transpose(1, 3, 0, 2).reshape(n*n, 4)
    Kb = (Km @ b.real + 1j*(Km @ b.imag)).reshape(n, n, 2, 2)
    return np.kron(I2, J) - Kb.transpose(2, 0, 3, 1).reshape(2*n, 2*n)
xg = x2c(mg, C0)
sb0, hf = scf(xg.h, xg.S, G0, 2), scf(xg.h, xg.S, GHF, 2)
s0, s1 = sigma(xg, dg, 2, sb0), sigma(xg, dg, 2, hf, GHF)
assert abs(s0.sum()/sigma4(xg, dg, 2, 2) - 1) < 1e-7
hB, ke = 2.0, 2e-5
fin = {s: ge.finite(np.array([0, 0, s*hB]), O) for s in (1, -1, 2, -2)}
sfd = fd2(lambda i, j: scf(x2c(fin[i], C0, j*ke, 2).h, fin[i].S, GHF, 2, hf.D).E, hB, ke)
print(f"HF E = {hf.E:.4f} hartree = {hf.E*EV:.1f} eV; eps(1s) = {hf.e[0]:.4f} hartree = {hf.e[0]*EV:.1f} eV")
print(f"bare small: {s0[0]*ppm:.4f} + {s0[1]*ppm:.4f} = {s0.sum()*ppm:.4f} ppm")
print(f"HF small:   {s1[0]*ppm:.4f} + {s1[1]*ppm:.4f} = {s1.sum()*ppm:.4f} ppm, FD {sfd*ppm:.4f} ppm")
assert abs(s1.sum()/sfd - 1) < 1e-5
for idx, (name, k) in enumerate(DROPS):
    a0, a1 = sigma(xg, dg, 2, sb0, **k), sigma(xg, dg, 2, hf, GHF, **k)
    print(f"drop {name}: change bare {(a0-s0).sum()*ppm:.2e}, HF {(a1-s1).sum()*ppm:.2e} ppm;"
          f" HF terms {a1[0]*ppm:.3f} + {a1[1]*ppm:.3f}")
    if idx < 3:
        assert abs(a0.sum()/s0.sum() - 1) < 1e-7
Bau = 10/PC['atomic unit of mag. flux density'][0]
mau = PC['nuclear magneton'][0]/PC['atomic unit of mag. dipole mom.'][0]
assert abs(Bau*mau*EV/(10*PC['nuclear magneton in eV/T'][0]) - 1) < 1e-7
dE = s1.sum()/C0**2*Bau*mau
print(f"B = 10 T = {Bau:.5e} au, m = 1 mu_N = {mau:.5e} au, mB = {Bau*mau*EV:.5e} eV")
print(f"sigma m B (HF) = {dE:.4e} hartree = {dE*EV:.4e} eV")
print("ALL CHECKS PASSED")
```

Output:

```
c = 137.035999 au, alpha^2 = 53.25135 ppm, hartree = 27.211386 eV, bohr = 0.529177 A
BH model: R = 1.23 A = 2.32436 bohr, 4 electrons, 20 AOs, g = 0.3 hartree, c = 20.0
grid vs analytic: S,T,V,W 5.3e-06; S^B 5.9e-09
u=x v=x X: rel. error vs FD  B 2e-09  m 1e-08  Bm 2e-08
u=x v=x R: rel. error vs FD  B 2e-09  m 3e-08  Bm 2e-07
u=x v=x h: rel. error vs FD  B 7e-11  m 2e-09  Bm 4e-08
u=x v=y X: rel. error vs FD  B 2e-09  m 1e-08  Bm 2e-08
u=x v=y R: rel. error vs FD  B 2e-09  m 3e-08  Bm 2e-07
u=x v=y h: rel. error vs FD  B 7e-11  m 2e-09  Bm 1e-07
bare sigma_xx/alpha^2: X2C -33.3736086  4c -33.3736086 au
SCF E = -32.416281 hartree, gap = 0.34979 hartree = 9.518 eV
SCF sigma_xx/alpha^2 = 3.743070 + -17.537926 = -13.794856, FD -13.794856 au
SCF sigma_zz/alpha^2 = 3.605659 + 0.892495 = 4.498154 au
SCF sigma_xx/alpha^2 change on dropping X^Bm: -3.75e-05 au
SCF sigma_xx/alpha^2 change on dropping X^m,X^Bm: 1.38e-05 au
SCF sigma_xx/alpha^2 change on dropping X^B,X^Bm: -3.11e-05 au
SCF sigma_xx/alpha^2 change on dropping all X: 1.52e-01 au
translated by (3,-2,5) bohr, London: 3.743070 + -17.537926 = -13.794856 au
common gauge origin at B: -13.68988; at (3,-2,5) bohr: -17.85722 au
Ge30+: Z = 32, Z alpha = 0.233515, gamma = 0.972353, a0/Z = 0.016537 A
large basis: s 4*2.5^k k<25, d 10*3^k k<14; small: s 8*3^k k<13, d 20*4^k k<6 (bohr^-2)
eps(1s) large -519.1761, Dirac -519.1768 hartree = -14127.5 eV
bare large: 1028.414 + 289.138 = 1317.552 ppm
bare 4c SOS 1317.552, closed form 1317.631, Lamb 1136.029 ppm
radial step 0.22: grid error 2.7e-06, aliasing estimate 3.2e-06
radial step 0.17: grid error 4.4e-09, aliasing estimate 1.2e-08
small, c=1e4: sigma/alpha^2 21.33403, <sum 1/r>/3 21.33367 au
HF E = -1017.8084 hartree = -27696.0 eV; eps(1s) = -498.7105 hartree = -13570.6 eV
bare small: 1029.1980 + 284.9860 = 1314.1840 ppm
HF small:   1020.0661 + 284.7884 = 1304.8545 ppm, FD 1304.8540 ppm
drop X^Bm: change bare 3.78e-13, HF -4.79e-02 ppm; HF terms 1020.018 + 284.788
drop X^m,X^Bm: change bare 0.00e+00, HF -1.62e-02 ppm; HF terms 1023.849 + 280.989
drop X^B,X^Bm: change bare 1.84e-12, HF -5.29e-02 ppm; HF terms 1022.700 + 282.102
drop all X: change bare 5.22e+01, HF 5.12e+01 ppm; HF terms 1077.661 + 278.419
drop all X,R: change bare 1.13e+02, HF 1.12e+02 ppm; HF terms 1131.890 + 285.244
B = 10 T = 4.25438e-05 au, m = 1 mu_N = 2.72309e-04 au, mB = 3.15245e-07 eV
sigma m B (HF) = 1.5117e-11 hartree = 4.1135e-10 eV
ALL CHECKS PASSED
```
